# Gailitis's theorem: averaging Rydberg resonances just below an ion threshold: a program that tests the result

```python
# Gailitis theorem of MQDT (Hartree units). Channels o are open, channels c share a
# Coulomb (-1/r) threshold at E=0; below it E=-1/(2 nu^2), w=exp(2 pi i nu).
# s,c: energy-normalized Coulomb functions, h+-=c+-is, Psi=h- - h+ chi (all channels open),
# D=(1/2) int Psi^T d dr. Claims, <.> = mean over one unit of nu, nu -> infinity:
#   <S>=chi_oo ;  <|delta-S|^2>_ij=|delta-chi|^2_ij+R_ij,  <|D_i|^2>=|D_i|^2+R_i,
#   R=sum_ab a_a a_b^*/(1-lam_a lam_b^*) (lam: eigenvalues of chi_cc), sum_i R = |y_c|^2,
# so totals including the new channels are continuous while partial values jump.
# Independent road: coupled s-wave model solved below threshold with the decaying
# solution integrated numerically, no MQDT formula used.
import numpy as np, mpmath as mp
from scipy.integrate import solve_ivp
from scipy.special import jv, yv, jvp, yvp
from scipy.stats import unitary_group
from scipy.constants import physical_constants
from numpy.polynomial.chebyshev import Chebyshev
mp.mp.dps = 30
pi = np.pi
MB = physical_constants['Bohr radius'][0]**2/1e-22
a = 2.0
thr = np.array([-0.5, -0.2, 0.0, 0.0])
Wmat = np.array([[-1.0, 0.1, 0.4, -0.1], [0.1, -0.8, 0.2, 0.3],
                 [0.4, 0.2, -1.2, 0.1], [-0.1, 0.3, 0.1, -0.9]])
dvec = np.array([0.5, 0.3, 1.0, 0.6])
no = 2

def coul(eps):  # s, s', c, c' at r=a, l=0, channel energy eps>0
    k = mp.sqrt(2*mp.mpf(eps)); eta = -1/k; rho = k*a; n = mp.sqrt(2/(mp.pi*k)); out = []
    for f in (mp.coulombf, mp.coulombg):
        u0, u1 = f(0, eta, rho), f(1, eta, rho)
        out += [n*u0, n*k*((1/rho+eta)*u0-mp.sqrt(1+eta**2)*u1)]
    out = np.array([float(mp.re(x)) for x in out])
    assert abs(out[1]*out[2]-out[0]*out[3]-2/pi) < 1e-10
    return out

def bess(l, r):  # s, s', c, c' at threshold
    x, m, q = np.sqrt(8*r), 2*l+1, np.sqrt(2*r)
    return np.array([q*jv(m, x), jv(m, x)/q+2*jvp(m, x), -q*yv(m, x), -yv(m, x)/q-2*yvp(m, x)])

def decaying(nu, l, r):  # decaying Coulomb solution by inward integration
    n = len(nu); R = 5*nu.max()**2
    f = lambda x, y: np.concatenate([y[n:], (l*(l+1)/x**2-2/x+1/nu**2)*y[:n]])
    y0 = np.concatenate([np.ones(n), -np.sqrt(1/nu**2-2/R)])
    y = solve_ivp(f, (R, r), y0, method='DOP853', rtol=1e-10, atol=1e-30, t_eval=[r]).y[:, -1]
    nrm = np.hypot(y[:n], y[n:])
    return y[:n]/nrm, y[n:]/nrm

def residue_R(chi, yc, m):  # contour result for the resonant excess
    lam, V = np.linalg.eig(chi[m:, m:])
    A = (chi[:m, m:]@V)[:, :, None]*np.linalg.solve(V, yc)[None]
    return np.einsum('iaj,ibj,ab->ij', A, A.conj(), 1/(1-np.outer(lam, lam.conj()))).real

def eliminate(chi, Y, m, nu):  # MQDT elimination of closed channels
    M = chi[m:, m:][None]-np.exp(-2j*pi*nu)[:, None, None]*np.eye(len(chi)-m)
    return Y[:m][None]-chi[:m, m:]@np.linalg.inv(M)@Y[m:]

# ---- small-r forms of the irregular functions on both sides of threshold
nu0, r0 = mp.mpf('7.3'), mp.mpf('1e-6'); k0 = 1/nu0
base = mp.log(2*r0)+2*mp.euler-1
hm = mp.psi(0, nu0)+1/(2*nu0)-mp.log(nu0)
hp = mp.re(mp.psi(0, 1+1j/k0))+mp.log(k0)
val = mp.re(mp.gamma(1-nu0)*mp.whitw(nu0, 0.5, 2*r0/nu0))
assert abs((1-val)/(2*r0)-(base+hm+mp.pi*mp.cot(mp.pi*nu0))) < 1e-4   # remainder O(r ln r)
C0 = mp.sqrt(-2*mp.pi*nu0/(mp.exp(-2*mp.pi*nu0)-1))
val = mp.re(C0*mp.coulombg(0, -nu0, k0*r0))
assert abs((1-val)/(2*r0)-(base+hp)) < 1e-4
E6 = 1/(12*nu0**2)
assert abs(hm/E6+1) < 0.01 and abs(hp/E6-1) < 0.01
print("nu=1/k=7.3: h-=%.6e h+=%.6e |E|/6=%.6e" % (float(hm), float(hp), float(E6)))
u, du = decaying(np.array([10.3]), 0, a)
wf = lambda r: mp.whitw(mp.mpf('10.3'), 0.5, 2*r/mp.mpf('10.3'))
w0, w1 = float(mp.re(wf(a))), float(mp.re(mp.diff(wf, a)))
assert abs(u[0]*w1-du[0]*w0)/np.hypot(w0, w1) < 1e-7
# ---- decaying solution ~ s cos(pi nu) - c sin(pi nu)
for l in (0, 1, 2):
    s, ds, c, dc = bess(l, 6.0); e = []
    for n in (20, 40):
        nu = n+np.array([0.1, 0.3, 0.7]); u, du = decaying(nu, l, 6.0)
        e.append(np.abs(np.sin(np.arctan2(ds*u-s*du, du*c-u*dc)+pi*nu)).max())
    assert e[1] < 0.02 and 3 < e[0]/e[1] < 5
    print("l=%d phase error (rad) nu~20: %.2e  nu~40: %.2e" % (l, e[0], e[1]))

# ---- random unitary symmetric chi, 2 open + 3 closed: quadrature versus residues
U = unitary_group.rvs(5, random_state=3); X = U@U.T
rng = np.random.default_rng(1)
Y = np.column_stack([X[:, :2], rng.normal(size=5)+1j*rng.normal(size=5)])
grid = (np.arange(20000)+0.5)/20000
y = eliminate(X, Y, 2, grid); R = residue_R(X, Y[2:], 2)
assert np.abs(y.mean(0)-Y[:2]).max() < 1e-8
assert np.abs((abs(y)**2).mean(0)-abs(Y[:2])**2-R).max() < 1e-8
assert np.abs((abs(y)**2).mean(0).sum(0)-(abs(Y)**2).sum(0)).max() < 1e-8
lam, V = np.linalg.eig(X[2:, 2:])
assert np.allclose(1-abs(lam)**2, (abs(X[:2, 2:]@V)**2).sum(0)/(abs(V)**2).sum(0), atol=1e-12)
ser, v = np.zeros((2, 3)), Y[2:].copy()
for n in range(20000):
    ser += abs(X[:2, 2:]@v)**2; v = X[2:, 2:]@v
assert np.abs(ser-R).max() < 1e-8
Xb = X.copy(); Xb[2:, 2:] *= 0.5
bad = abs((abs(eliminate(Xb, Y, 2, grid))**2).mean(0).sum(0)-(abs(Y)**2).sum(0))[2]
assert bad > 1e-2
print("random chi: max|lam|=%.4f; sum-rule defect if chi_cc halved=%.4f" % (abs(lam).max(), bad))

# ---- coupled-channel model
nodes = 0.006*np.cos(pi*(np.arange(7)+0.5)/7)
fits = []
for i in range(no):
    tab = np.array([coul(E-thr[i]) for E in nodes])
    fits.append([Chebyshev.fit(nodes, tab[:, m], 6) for m in range(4)])
assert np.allclose([f(0.001) for f in fits[1]], coul(0.001-thr[1]), atol=1e-10)
xg, wg = np.polynomial.legendre.leggauss(40); rg, wg = a*(xg+1)/2, wg*a/2

def match(N, E, newfun=None, dec=None):  # direct matching at r=a; returns S (or chi) and D
    ev, Xe = np.linalg.eigh(np.diag(thr[:N])+Wmat[:N, :N])
    q = np.sqrt(2*(E[:, None]-ev)+0j)
    I = (dvec[:N]@Xe)*(((np.sin(q[..., None]*rg)/q[..., None]).real*np.sin(pi*rg/a))@wg)
    m = N if dec is None else no
    A = np.zeros((len(E), 2*N, 2*N), complex); B = np.zeros((len(E), 2*N, m), complex)
    A[:, :N, :N] = Xe*(np.sin(q*a)/q).real[:, None, :]
    A[:, N:, :N] = Xe*np.cos(q*a).real[:, None, :]
    for i in range(N):
        if i >= m:
            A[:, i, N+i], A[:, N+i, N+i] = dec
            continue
        s, ds, c, dc = [f(E) for f in fits[i]] if i < no else newfun
        A[:, i, N+i], A[:, N+i, N+i] = c+1j*s, dc+1j*ds
        B[:, i, i], B[:, N+i, i] = c-1j*s, dc-1j*ds
    Z = np.linalg.solve(A, B)
    S = Z[:, N:N+m]
    assert np.abs(S@S.conj().transpose(0, 2, 1)-np.eye(m)).max() < 1e-8
    assert np.abs(S-S.transpose(0, 2, 1)).max() < 1e-8
    return S, 0.5*np.einsum('na,naj->nj', I, Z[:, :N])

def predicted(chi, D):  # [Re<S>, Im<S>, <|delta-S|^2>, <|D|^2>] from the theorem
    R = residue_R(chi, np.column_stack([chi[no:, :no], D[no:]]), no); o = chi[:no, :no]
    T = abs(np.eye(no)-o)**2+R[:, :no]
    return np.concatenate([o.real.ravel(), o.imag.ravel(), T.ravel(), abs(D[:no])**2+R[:, no]]), R

print("a=%.1f bohr; thresholds (Ha):" % a, thr, "; d (bohr):", dvec)
for row in Wmat:
    print("W row (Ha):", row)
NP, cycles = 600, (10, 20, 40)
nus = {n: n+(np.arange(NP)+0.5)/NP for n in cycles}
decs = {n: decaying(nus[n], 0, a) for n in cycles}
Ec = 0.5/40.5**2; cup = coul(Ec); pref = pi/(-2*thr[0])
print("points per cycle=%d; pi/k1^2=%.5f bohr^2; 1 bohr^2=%.4f Mb; Ec=%.4e Ha" % (NP, pref, MB, Ec))
for name, N in (("A", 3), ("B", 4)):
    chi, D = [z[0] for z in match(N, np.array([0.0]), newfun=bess(0, a))]
    chu, Du = [z[0] for z in match(N, np.array([Ec]), newfun=cup)]
    assert np.abs(chu-chi).max() < 5e-3
    lam = np.linalg.eigvals(chi[no:, no:]); assert abs(lam).max() < 0.96
    Q0, R = predicted(chi, D); err, dE, pw = [], [], []
    for n in cycles:
        S, Dp = match(N, -0.5/nus[n]**2, dec=decs[n])
        Q = np.column_stack([S.real.reshape(NP, -1), S.imag.reshape(NP, -1),
                             (abs(np.eye(no)-S)**2).reshape(NP, -1), abs(Dp)**2])
        Qm = Q.mean(0); err.append(np.linalg.norm(Qm-Q0))
        dE.append(np.linalg.norm(np.average(Q, axis=0, weights=nus[n]**-3.0)-Qm))
        ym = eliminate(chi, np.column_stack([chi[:, :no], D]), no, nus[n])
        pw.append(max(np.abs(ym[:, :, :no]-S).max(), np.abs(ym[:, :, no]-Dp).max()))
    slope = np.linalg.norm(Qm-(2*Q0-predicted(chu, Du)[0]))
    assert err[2] < 5e-3 and 3 < err[1]/err[2] < 5          # O(nu^-2)
    assert pw[2] < 0.03 and 3 < pw[1]/pw[2] < 5             # pointwise elimination formula
    assert 1.7 < dE[1]/dE[2] < 2.3                          # O(nu^-1)
    assert slope < err[2]/3                                 # joins in slope too
    Tb = Qm[8:12].reshape(2, 2); Ta = abs(np.eye(N)-chi)**2
    assert abs(Tb[:, 0].sum()-Ta[:, 0].sum()) < 5e-3
    assert abs(Qm[12:].sum()-(abs(D)**2).sum()) < 5e-3
    assert Tb[1, 0]-Ta[1, 0] > 10*err[2] and Tb[0, 0]-Ta[0, 0] > 10*err[2]
    assert Ta[1:, 0].sum()-Tb[1, 0] > 10*err[2]             # total inelastic rises
    if N == 3:
        p = abs(chi[:2, 2])**2
        assert abs(Tb[1, 0]-Ta[1, 0]-p[0]*p[1]/p.sum()) < 5e-3
        assert abs(Tb[0, 0]-Ta[0, 0]-p[0]**2/p.sum()) < 5e-3
        print("A |chi13|^2=%.5f |chi23|^2=%.5f branchings %.5f %.5f" % (*p, *(p/p.sum())))
    print(name, "|lam|:", np.round(np.sort(abs(lam)), 5))
    print(name, "chi11=%.5f%+.5fi  <S11>(nu 40-41)=%.5f%+.5fi" % (chi[0, 0].real, chi[0, 0].imag, Qm[0], Qm[4]))
    print(name, "chi21=%.5f%+.5fi  <S21>(nu 40-41)=%.5f%+.5fi" % (chi[1, 0].real, chi[1, 0].imag, Qm[2], Qm[6]))
    print(name, "above |delta-chi|^2, 1->f:", np.round(Ta[:, 0], 5), "sum %.5f" % Ta[:, 0].sum())
    print(name, "residue excess R11, R21:", np.round(R[:, 0], 5), "sum %.5f" % R[:, 0].sum())
    print(name, "theorem below, 1->1,1->2:", np.round(Q0[8:12].reshape(2, 2)[:, 0], 5))
    print(name, "direct below, 1->1,1->2:", np.round(Tb[:, 0], 5), "sum %.5f" % Tb[:, 0].sum())
    print(name, "inelastic from 1: below %.5f above %.5f" % (Tb[1, 0], Ta[1:, 0].sum()))
    print(name, "sigma 1->2 (bohr^2): below %.4f above %.4f" % (pref*Tb[1, 0], pref*Ta[1, 0]))
    print(name, "sigma total (bohr^2): below %.4f above %.4f (%.2f Mb)" %
          (pref*Tb[:, 0].sum(), pref*Ta[:, 0].sum(), MB*pref*Ta[:, 0].sum()))
    print(name, "|D|^2 above (bohr^2/Ha):", np.round(abs(D)**2, 5), "sum %.5f" % (abs(D)**2).sum())
    print(name, "|D|^2 theorem below (bohr^2/Ha):", np.round(Q0[12:], 5))
    print(name, "|D|^2 direct below (bohr^2/Ha):", np.round(Qm[12:], 5), "sum %.5f" % Qm[12:].sum())
    print(name, "norm error of averages nu=10,20,40: %.2e %.2e %.2e" % tuple(err))
    print(name, "pointwise MQDT error nu=10,20,40: %.2e %.2e %.2e" % tuple(pw))
    print(name, "E-average minus nu-average nu=10,20,40: %.2e %.2e %.2e" % tuple(dE))
    print(name, "error at nu=40 after linear extrapolation from +Ec: %.2e" % slope)
print("all good")
```

Running it gives:

```
nu=1/k=7.3: h-=-1.560862e-03 h+=1.566732e-03 |E|/6=1.563771e-03
l=0 phase error (rad) nu~20: 1.04e-02  nu~40: 2.63e-03
l=1 phase error (rad) nu~20: 1.20e-02  nu~40: 3.05e-03
l=2 phase error (rad) nu~20: 1.46e-02  nu~40: 3.76e-03
random chi: max|lam|=0.8561; sum-rule defect if chi_cc halved=2.0968
a=2.0 bohr; thresholds (Ha): [-0.5 -0.2  0.   0. ] ; d (bohr): [0.5 0.3 1.  0.6]
W row (Ha): [-1.   0.1  0.4 -0.1]
W row (Ha): [ 0.1 -0.8  0.2  0.3]
W row (Ha): [ 0.4  0.2 -1.2  0.1]
W row (Ha): [-0.1  0.3  0.1 -0.9]
points per cycle=600; pi/k1^2=3.14159 bohr^2; 1 bohr^2=28.0029 Mb; Ec=3.0483e-04 Ha
A |chi13|^2=0.41153 |chi23|^2=0.21489 branchings 0.65696 0.34304
A |lam|: [0.61122]
A chi11=0.38001-0.59005i  <S11>(nu 40-41)=0.37996-0.59001i
A chi21=-0.29405+0.09713i  <S21>(nu 40-41)=-0.29414+0.09715i
A above |delta-chi|^2, 1->f: [0.73254 0.0959  0.41153] sum 1.23997
A residue excess R11, R21: [0.27036 0.14117] sum 0.41153
A theorem below, 1->1,1->2: [1.0029  0.23707]
A direct below, 1->1,1->2: [1.00292 0.23716] sum 1.24008
A inelastic from 1: below 0.23716 above 0.50743
A sigma 1->2 (bohr^2): below 0.7451 above 0.3013
A sigma total (bohr^2): below 3.8958 above 3.8955 (109.08 Mb)
A |D|^2 above (bohr^2/Ha): [0.15132 0.11223 0.34654] sum 0.61009
A |D|^2 theorem below (bohr^2/Ha): [0.37898 0.23111]
A |D|^2 direct below (bohr^2/Ha): [0.379   0.23116] sum 0.61016
A norm error of averages nu=10,20,40: 4.09e-03 1.06e-03 2.69e-04
A pointwise MQDT error nu=10,20,40: 9.71e-03 2.43e-03 6.10e-04
A E-average minus nu-average nu=10,20,40: 5.93e-02 3.03e-02 1.53e-02
A error at nu=40 after linear extrapolation from +Ec: 2.80e-06
B |lam|: [0.53711 0.70681]
B chi11=0.37399-0.59929i  <S11>(nu 40-41)=0.37393-0.59927i
B chi21=-0.21619+0.08534i  <S21>(nu 40-41)=-0.21623+0.08537i
B above |delta-chi|^2, 1->f: [0.75104 0.05402 0.38687 0.0601 ] sum 1.25202
B residue excess R11, R21: [0.39266 0.0543 ] sum 0.44697
B theorem below, 1->1,1->2: [1.1437  0.10833]
B direct below, 1->1,1->2: [1.14378 0.10836] sum 1.25214
B inelastic from 1: below 0.10836 above 0.50099
B sigma 1->2 (bohr^2): below 0.3404 above 0.1697
B sigma total (bohr^2): below 3.9337 above 3.9334 (110.15 Mb)
B |D|^2 above (bohr^2/Ha): [0.11822 0.2087  0.32415 0.13846] sum 0.78954
B |D|^2 theorem below (bohr^2/Ha): [0.24935 0.54018]
B |D|^2 direct below (bohr^2/Ha): [0.24936 0.5402 ] sum 0.78956
B norm error of averages nu=10,20,40: 3.58e-03 9.17e-04 2.32e-04
B pointwise MQDT error nu=10,20,40: 2.18e-02 5.49e-03 1.38e-03
B E-average minus nu-average nu=10,20,40: 7.14e-02 3.64e-02 1.84e-02
B error at nu=40 after linear extrapolation from +Ec: 3.70e-06
all good
```
